# Sharp or exponential methyl depletion: what one infrared loss can tell: test program

```python
"""Result under test: a sharp, fully depleted layer of depth DELTA and an
exponential depletion exp(-x/LAM) with LAM = DELTA give the same fractional loss
of Si-CH3 absorbance in a film of thickness L, up to (LAM/L)*exp(-L/LAM).
Removing the top DELTA of the film tells the two profiles apart.

x: depth (nm); depletion: missing fraction of Si-CH3 groups at depth x;
loss: fractional loss of band absorbance; a point is 0.01 of the pristine band.
Optics: normal incidence from air, film on semi-infinite silicon.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq

L = 200.0            # film thickness, nm
LOSS = 0.15          # observed fractional loss
DELTA = 30.0         # sharp layer depth, nm
LAM = 30.0           # exponential decay length, nm
ROUNDING = 0.005     # half a point: rounding of "15 percent"

# Rough typical optical values, used to size corrections
NU0, GAMMA = 1275.0, 12.0     # band centre and width, cm^-1
EPS_HOST, EPS_PEAK = 2.0, 0.2  # host permittivity, peak imaginary part
N_SI = 3.42                    # silicon refractive index
HOST_RISE = 0.5                # host permittivity rise at full depletion
REMOVED = 2.0                  # film removed by the plasma, nm


def sharp(x):
    return np.where(np.asarray(x) < DELTA, 1.0, 0.0)


def exponential(x):
    return np.exp(-np.asarray(x) / LAM)


def pristine(x):
    return np.zeros_like(np.asarray(x, dtype=float))


def exponential_loss(decay, surface=1.0):
    return surface * decay / L * (1.0 - np.exp(-L / decay))


# ---- Counting missing groups by quadrature ----
loss_sharp = quad(lambda x: float(sharp(x)), 0, L, points=[DELTA])[0] / L
loss_exp = quad(lambda x: float(exponential(x)), 0, L)[0] / L
assert abs(loss_sharp - DELTA / L) < 1e-9
assert abs(loss_exp - exponential_loss(LAM)) < 1e-9
assert abs(loss_sharp - LOSS) < ROUNDING
assert abs(loss_exp - LOSS) < ROUNDING
tail = LAM / L * np.exp(-L / LAM)
assert abs((loss_sharp - loss_exp) - tail) < 1e-9

# ---- Decay lengths that reproduce the loss exactly ----
lam_full = brentq(lambda a: exponential_loss(a) - LOSS, 5, 150)
lam_half = brentq(lambda a: exponential_loss(a, 0.5) - LOSS, 5, 150)
for surface, decay in ((1.0, lam_full), (0.5, lam_half)):
    counted = quad(lambda x: surface * np.exp(-x / decay), 0, L)[0] / L
    assert abs(counted - LOSS) < 1e-9


# ---- Wave equation through a sliced film ----
def inverse_transmission(eps_slices, k, step):
    """|incident amplitude|^2 for unit field at the silicon surface."""
    field = np.ones_like(k, dtype=complex)
    slope = 1j * N_SI * np.ones_like(k, dtype=complex)  # E'/k
    for eps in eps_slices[::-1]:
        n = np.sqrt(eps + 0j)
        c, s = np.cos(n * k * step), np.sin(n * k * step)
        field, slope = c * field - s / n * slope, n * s * field + c * slope
    return np.abs((field - 1j * slope) / 2.0) ** 2


def absorbance(profile, nu, top=0.0, host_rise=0.0, k_scale=1.0):
    """Decadic absorbance against the same host without the band."""
    step = 1.0
    x = np.arange(top + step / 2, L, step)
    missing = profile(x)
    k = 2 * np.pi * nu * 1e-7 * k_scale  # nm^-1
    band = EPS_PEAK * GAMMA * NU0 / (NU0**2 - nu**2 - 1j * GAMMA * nu)
    host = [EPS_HOST + host_rise * m + 0 * band for m in missing]
    full = [h + (1 - m) * band for h, m in zip(host, missing)]
    return np.log10(inverse_transmission(full, k, step)
                    / inverse_transmission(host, k, step))


NU = np.arange(NU0 - 100, NU0 + 100.5, 1.0)


def band_area(profile, **options):
    return np.sum(absorbance(profile, NU, **options)) * (NU[1] - NU[0])


# Thin-film law at the band centre, tested in its limit for a graded film
centre = np.array([NU0])
k0 = 2 * np.pi * NU0 * 1e-7
groups_depth = quad(lambda x: 1 - float(exponential(x)), 0, L)[0]


def thin_law(k, depth):
    return 2 * k * EPS_PEAK * depth / (1 + N_SI) / np.log(10)


wave_limit = absorbance(exponential, centre, k_scale=0.01)[0]
assert abs(wave_limit / thin_law(0.01 * k0, groups_depth) - 1) < 2e-3
peak_thin = thin_law(k0, L)
peak_wave = absorbance(pristine, centre)[0]

# Band-area losses at the true wavelength and at ten times that wavelength
area0 = band_area(pristine)
wave_sharp = 1 - band_area(sharp) / area0
wave_exp = 1 - band_area(exponential) / area0
assert abs(wave_sharp - wave_exp) < ROUNDING
long0 = band_area(pristine, k_scale=0.1)
long_sharp = 1 - band_area(sharp, k_scale=0.1) / long0
long_exp = 1 - band_area(exponential, k_scale=0.1) / long0
assert abs(long_sharp - loss_sharp) < 5e-4
assert abs(long_exp - loss_exp) < 5e-4

# Damaged host with raised permittivity
host_sharp = 1 - band_area(sharp, host_rise=HOST_RISE) / area0
host_exp = 1 - band_area(exponential, host_rise=HOST_RISE) / area0
assert abs(host_sharp - host_exp) < ROUNDING

# ---- Removing the top of the film ----
fine = 0.01
mid = np.arange(fine / 2, L, fine)
contrast = exponential(mid) - sharp(mid)
below = np.cumsum(contrast[::-1])[::-1] * fine  # difference left below a cut
cuts = mid - fine / 2
best = int(np.argmax(below))
left_exp = LAM * (np.exp(-DELTA / LAM) - np.exp(-L / LAM))
assert abs(cuts[best] - DELTA) < 2 * fine
assert abs(below[best] - left_exp) < 1e-3
rest = L - DELTA
keep_sharp = quad(lambda x: 1 - float(sharp(x)), DELTA, L)[0] / L
keep_exp = quad(lambda x: 1 - float(exponential(x)), DELTA, L)[0] / L
assert abs((keep_sharp - keep_exp) - left_exp / L) < 1e-9
cut_sharp = band_area(sharp, top=DELTA) / area0
cut_exp = band_area(exponential, top=DELTA) / area0
assert cut_sharp - cut_exp > 8 * ROUNDING

# ---- Output ----
print(f"film thickness: {L:.0f} nm; observed loss: {100*LOSS:.0f} %")
print(f"sharp depth: {DELTA:.0f} nm; decay length: {LAM:.0f} nm")
print(f"loss, sharp profile: {100*loss_sharp:.3f} %")
print(f"loss, exponential profile: {100*loss_exp:.3f} %")
print(f"difference of the two losses: {100*tail:.3f} points")
print(f"rounding of the observed loss: +/- {100*ROUNDING:.1f} points")
print(f"sharp depth allowed by rounding: {L*(LOSS-ROUNDING):.1f}"
      f" to {L*(LOSS+ROUNDING):.1f} nm")
print(f"exact decay length, surface depletion 1: {lam_full:.2f} nm")
print(f"exact decay length, surface depletion 1/2: {lam_half:.2f} nm")
print(f"missing groups deeper than {DELTA:.0f} nm, exponential: "
      f"{100*left_exp/(L*loss_exp):.1f} %")
print("-- optical check, rough typical inputs --")
print(f"band centre: {NU0:.0f} cm^-1; width: {GAMMA:.0f} cm^-1")
print(f"vacuum wavelength at band centre: {1e7/NU0:.0f} nm")
print(f"host permittivity: {EPS_HOST:.1f}; peak imaginary part: {EPS_PEAK:.1f}")
print(f"silicon refractive index: {N_SI:.2f}")
print(f"pristine peak absorbance, thin-film law: {peak_thin:.5f}")
print(f"pristine peak absorbance, wave equation: {peak_wave:.5f}")
print(f"wave-equation loss, sharp: {100*wave_sharp:.2f} %")
print(f"wave-equation loss, exponential: {100*wave_exp:.2f} %")
print(f"wave-equation difference, sharp minus exponential: "
      f"{100*(wave_sharp-wave_exp):.2f} points")
print(f"tenfold wavelength, loss, sharp: {100*long_sharp:.3f} %")
print(f"tenfold wavelength, loss, exponential: {100*long_exp:.3f} %")
print(f"host permittivity rise at full depletion: {HOST_RISE:.1f}")
print(f"loss with raised host, sharp: {100*host_sharp:.2f} %")
print(f"loss with raised host, exponential: {100*host_exp:.2f} %")
print(f"loss caused by {REMOVED:.0f} nm of removed film: "
      f"{100*REMOVED/L:.1f} points")
print("-- after removing the top of the film --")
print(f"most telling cut: {cuts[best]:.1f} nm; film left: {rest:.0f} nm")
print(f"missing depth left, exponential: {left_exp:.2f} nm")
print(f"loss against pristine film of {rest:.0f} nm, exponential: "
      f"{100*left_exp/rest:.2f} %")
print(f"share of original band left, sharp: {100*keep_sharp:.2f} %")
print(f"share of original band left, exponential: {100*keep_exp:.2f} %")
print(f"same share by wave equation, sharp: {100*cut_sharp:.2f} %")
print(f"same share by wave equation, exponential: {100*cut_exp:.2f} %")
print(f"wave-equation gap after the cut: {100*(cut_sharp-cut_exp):.2f} points")
print("all tests passed")
```

Running it gives:

```
film thickness: 200 nm; observed loss: 15 %
sharp depth: 30 nm; decay length: 30 nm
loss, sharp profile: 15.000 %
loss, exponential profile: 14.981 %
difference of the two losses: 0.019 points
rounding of the observed loss: +/- 0.5 points
sharp depth allowed by rounding: 29.0 to 31.0 nm
exact decay length, surface depletion 1: 30.04 nm
exact decay length, surface depletion 1/2: 62.56 nm
missing groups deeper than 30 nm, exponential: 36.7 %
-- optical check, rough typical inputs --
band centre: 1275 cm^-1; width: 12 cm^-1
vacuum wavelength at band centre: 7843 nm
host permittivity: 2.0; peak imaginary part: 0.2
silicon refractive index: 3.42
pristine peak absorbance, thin-film law: 0.00630
pristine peak absorbance, wave equation: 0.00643
wave-equation loss, sharp: 15.67 %
wave-equation loss, exponential: 15.53 %
wave-equation difference, sharp minus exponential: 0.15 points
tenfold wavelength, loss, sharp: 15.022 %
tenfold wavelength, loss, exponential: 14.998 %
host permittivity rise at full depletion: 0.5
loss with raised host, sharp: 15.67 %
loss with raised host, exponential: 15.52 %
loss caused by 2 nm of removed film: 1.0 points
-- after removing the top of the film --
most telling cut: 30.0 nm; film left: 170 nm
missing depth left, exponential: 11.00 nm
loss against pristine film of 170 nm, exponential: 6.47 %
share of original band left, sharp: 85.00 %
share of original band left, exponential: 79.50 %
same share by wave equation, sharp: 84.31 %
same share by wave equation, exponential: 78.72 %
wave-equation gap after the cut: 5.59 points
all tests passed
```
